# Attractive Solutes and the Coverage Jump at Grain Boundaries: a program that tests the result

```python
"""
Result under test: solute coverage theta of a grain boundary, with segregation
energy E(theta) = E0 - W*theta for the next solute atom, jumps as a function of
the bulk exchange potential mu if and only if W > 4 kT (mean field).
The jump lies at mu = E0 - W/2, between (1-m)/2 and (1+m)/2, m = tanh(W m/4kT).
Symbols: w = W/kT; Omega = regular-solution coefficient of the bulk;
eps = attraction of a nearest-neighbour solute pair; x = bulk solute fraction.
Energies are in eV, lengths in nm, temperatures in K unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy

k_ev = k_joule / e_charge

# Illustrative inputs for a rigid-lattice bond model, not fitted to a real alloy
T = 623.0
T_use = 378.0
E0 = -0.25
Omega = 0.40
lattice_a = 0.36
grain = 100.0
D0_cm2_s = 0.6
Q_diff = 2.0
spread_example = 0.05
kT = k_ev * T

# Neighbour counts by enumeration of the fcc nearest-neighbour vectors
neighbours = [np.array(v) / 2 for v in itertools.product((-1, 0, 1), repeat=3)
              if sum(abs(c) for c in v) == 2]
in_plane = [v for v in neighbours if abs(v.sum()) < 1e-12]
Z_bulk, z_layer = len(neighbours), len(in_plane)
eps = 2 * Omega / Z_bulk
W = z_layer * eps
w = W / kT


def mixing(theta):
    """Minus the ideal mixing entropy per site, in units of k."""
    return xlogy(theta, theta) + xlogy(1 - theta, 1 - theta)


def phi(theta, mu, w_red):
    """Grand potential per site over kT; mu is (potential - E0)/kT."""
    return -w_red * theta**2 / 2 + mixing(theta) - mu * theta


def isotherm(theta, w_red):
    return np.log(theta / (1 - theta)) - w_red * theta


def equilibrium(mu, w_red):
    """Coverage at the global minimum of phi."""
    grid = np.linspace(1e-6, 1 - 1e-6, 4001)
    best = grid[np.argmin(phi(grid, mu, w_red))]
    low, high = max(1e-12, best - 5e-4), min(1 - 1e-12, best + 5e-4)
    return minimize_scalar(lambda t: phi(t, mu, w_red), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-10}).x


def jump_size(w_red):
    return brentq(lambda m: np.tanh(w_red * m / 4) - m, 1e-3, 1.0)


# Threshold found from numerical convexity, for both energy conventions
def convexity_threshold(prefactor):
    theta = np.linspace(0.001, 0.999, 1997)
    low, high = 0.5, 10.0
    for _ in range(45):
        mid = (low + high) / 2
        free = mixing(theta) - prefactor * mid * theta**2
        if np.all(np.diff(free, 2) > 0):
            low = mid
        else:
            high = mid
    return (low + high) / 2


threshold_diff = convexity_threshold(0.5)
threshold_mean = convexity_threshold(1.0)
assert abs(threshold_diff - 4) < 1e-4
assert abs(threshold_mean - 2) < 1e-4

# Position and size of the jump from direct minimization
m = jump_size(w)
theta_low, theta_high = (1 - m) / 2, (1 + m) / 2
theta_grid = np.linspace(1e-5, 1 - 1e-5, 20000)
mu_a, mu_b = -w, 0.0
for _ in range(45):
    mu_mid = (mu_a + mu_b) / 2
    if theta_grid[np.argmin(phi(theta_grid, mu_mid, w))] > 0.5:
        mu_b = mu_mid
    else:
        mu_a = mu_mid
mu_jump_numeric = E0 + kT * (mu_a + mu_b) / 2
mu_jump = E0 - W / 2
assert abs(mu_jump_numeric - mu_jump) < 1e-6
assert abs(equilibrium(-w / 2 - 1e-5, w) - theta_low) < 1e-5
assert abs(equilibrium(-w / 2 + 1e-5, w) - theta_high) < 1e-5

# Stability limits against the extrema of the numerically evaluated isotherm
root = np.sqrt(1 - 4 / w)
spin_low, spin_high = (1 - root) / 2, (1 + root) / 2
curve = isotherm(theta_grid, w)
lower_half = theta_grid < 0.5
assert abs(curve[lower_half].max() - isotherm(spin_low, w)) < 1e-6
assert abs(curve[~lower_half].min() - isotherm(spin_high, w)) < 1e-6
mu_up = E0 + kT * isotherm(spin_low, w)
mu_down = E0 + kT * isotherm(spin_high, w)

# Laws near and at the threshold
near = 1.001
assert abs(jump_size(4 * near) / np.sqrt(3 * (near - 1)) - 1) < 2e-3
small = 1e-6
u = brentq(lambda t: isotherm(0.5 + t, 4.0) + 2 - small, 1e-4, 0.1)
assert abs(u / (3 * small / 16)**(1 / 3) - 1) < 1e-3


# Exact finite-N sum for equal attraction W/N between all solute pairs
def exact_coverage(mu, w_red, sites):
    n = np.arange(sites + 1.0)
    log_weight = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
                  + mu * n + w_red * n * (n - 1) / (2 * sites))
    weight = np.exp(log_weight - log_weight.max())
    return (n @ weight) / weight.sum() / sites


sites, step = 4000, 0.02
exact_change = {}
for w_test in (3.0, w):
    pair = [exact_coverage(-w_test / 2 + s * step, w_test, sites)
            for s in (-1, 1)]
    mean_field = [equilibrium(-w_test / 2 + s * step, w_test)
                  for s in (-1, 1)]
    assert np.max(np.abs(np.array(pair) - mean_field)) < 1e-3
    exact_change[w_test] = pair[1] - pair[0]
small_sites = 20
small_change = (exact_coverage(-w / 2 + step, w, small_sites)
                - exact_coverage(-w / 2 - step, w, small_sites))
assert small_change < 0.5 * exact_change[w]


# Neighbour forces only: transfer matrix of triangular-lattice strips
def strip(width, w_red):
    """Log ratio of the two leading eigenvalues, and the coverage jump."""
    bond = w_red / 6
    occ = ((np.arange(2**width)[:, None] >> np.arange(width)) & 1).astype(float)
    shifted = np.roll(occ, 1, axis=1)
    row = bond * np.sum(occ * shifted, axis=1) - w_red / 2 * occ.sum(axis=1)
    matrix = np.exp(bond * (occ @ occ.T + occ @ shifted.T)
                    + (row[:, None] + row[None, :]) / 2)
    # Leading states are translation invariant: symmetrizing keeps them
    matrix = (matrix + matrix.T) / 2
    size = len(matrix)
    values, vectors = eigh(matrix, subset_by_index=[size - 2, size - 1])
    order = 2 * occ.mean(axis=1) - 1
    return (np.log(values[1] / values[0]),
            abs(vectors[:, 0] @ (order * vectors[:, 1])))


w_strip = brentq(lambda v: 8 * strip(8, v)[0] - 7 * strip(7, v)[0], 5.5, 8.0,
                 xtol=1e-6)
w_triangular = 6 * np.log(3)
assert abs(w_strip - w_triangular) < 0.05
jump_strip = strip(10, w)[1]
q = np.exp(-w / 6)
jump_triangular = (1 - 16 * q**3 / ((1 + 3 * q) * (1 - q)**3))**0.125
assert abs(jump_strip - jump_triangular) < 0.01
assert w > w_triangular

# Gaussian spread of site energies, still with mean-field attraction
t_nodes = np.linspace(-8, 8, 1601)
t_weights = np.exp(-t_nodes**2 / 2)
t_weights /= t_weights.sum()


def response(spread):
    occupied = 1 / (1 + np.exp(spread * t_nodes / kT))
    return w * (t_weights @ (occupied * (1 - occupied)))


def spread_jump(spread):
    theta = 1.0
    for _ in range(3000):
        theta = t_weights @ (1 / (1 + np.exp(
            (spread * t_nodes - W * (theta - 0.5)) / kT)))
    return 2 * theta - 1


spread_critical = brentq(lambda s: response(s) - 1, 1e-3, 1.0)
assert spread_jump(0.95 * spread_critical) > 0.05
assert spread_jump(1.05 * spread_critical) < 1e-6
jump_spread = spread_jump(spread_example)


# Bulk composition: ideal dilute value, regular solution, solubility limit
def ideal_x(mu):
    return 1 / (1 + np.exp(-mu / kT))


def regular_x(mu):
    return brentq(lambda x: kT * np.log(x / (1 - x)) - 2 * Omega * x - mu,
                  1e-12, 0.05, xtol=1e-15)


x_jump, x_up, x_down = ideal_x(mu_jump), ideal_x(mu_up), ideal_x(mu_down)
x_regular = regular_x(mu_jump)
x_solvus = brentq(lambda x: np.log(x / (1 - x)) + Omega * (1 - 2 * x) / kT,
                  1e-12, 0.05, xtol=1e-15)
x_direct = minimize_scalar(lambda x: Omega * x * (1 - x) + kT * mixing(x),
                           bounds=(1e-9, 0.05), method="bounded",
                           options={"xatol": 1e-11}).x
assert abs(x_direct / x_solvus - 1) < 1e-3
assert x_regular < x_solvus

# Closed film: ratio of boundary sites to bulk sites for square columns
areas = [np.linalg.norm(np.cross(p, r)) for p in in_plane for r in in_plane]
site_area = min(s for s in areas if s > 1e-9) * lattice_a**2
site_ratio = 2 / grain / site_area * lattice_a**3 / 4
total_start = (x_jump + site_ratio * theta_low) / (1 + site_ratio)
total_end = (x_jump + site_ratio * theta_high) / (1 + site_ratio)


def boundary_free(theta):
    return E0 * theta - W * theta**2 / 2 + kT * mixing(theta)


content = x_jump + site_ratio / 2
uniform_theta = np.linspace(1e-4, 1 - 1e-4, 20001)
uniform_x = content - site_ratio * uniform_theta
allowed = uniform_x > 0
uniform_free = (kT * mixing(uniform_x[allowed])
                + site_ratio * boundary_free(uniform_theta[allowed])).min()
split_free = kT * mixing(x_jump) + site_ratio * (
    boundary_free(theta_low) + boundary_free(theta_high)) / 2
assert split_free < uniform_free - 1e-7


def diffusion_time(temperature):
    """Seconds to diffuse half a grain; 1 cm2 = 1e14 nm2."""
    diffusivity = D0_cm2_s * 1e14 * np.exp(-Q_diff / (k_ev * temperature))
    return (grain / 2)**2 / diffusivity


print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV; 4kT = {4*kT:.4f} eV")
print(f"E0 = {E0:.2f} eV; bulk mixing coefficient Omega = {Omega:.2f} eV")
print(f"Neighbours: bulk {Z_bulk}, in layer {z_layer}; eps = {eps:.4f} eV")
print(f"W = {W:.3f} eV; W/kT = {w:.3f}")
print(f"Threshold W/kT, differential energy: {threshold_diff:.4f}")
print(f"Threshold slope/kT, mean energy per solute: {threshold_mean:.4f}")
print(f"Mean-field critical temperature W/4k: {W/(4*k_ev):.0f} K")
print(f"Jump potential, formula: {mu_jump:.5f} eV")
print(f"Jump potential, minimization: {mu_jump_numeric:.5f} eV")
print(f"Coverage before and after jump: {theta_low:.4f}, {theta_high:.4f}")
print(f"Jump in coverage m: {m:.4f}")
print(f"Bulk fraction at jump (ideal): {x_jump*1e6:.1f} atomic ppm")
print(f"Stability-limit coverages: {spin_low:.4f}, {spin_high:.4f}")
print(f"Stability-limit potentials: up {mu_up:.4f}, down {mu_down:.4f} eV")
print(f"Stability-limit x: up {x_up*1e6:.1f}, down {x_down*1e6:.1f} ppm")
for factor in (0.5, 0.99, 1.01, 2.0):
    x_now = factor * x_jump
    mu_now = np.log(x_now / (1 - x_now)) - E0 / kT
    print(f"Coverage at x = {factor:.2f} x_jump ({x_now*1e6:.1f} ppm): "
          f"{equilibrium(mu_now, w):.4f}")
print(f"Coverage at x_jump without attraction: "
      f"{1/(1+np.exp(w/2)):.4f}")
print(f"Exact sum: potential window +/- {step:.2f} kT about mean-field midpoint, not finite-size centre")
print(f"  change, W = 3 kT, {sites} sites: {exact_change[3.0]:.4f}")
print(f"  change, example W, {sites} sites: {exact_change[w]:.4f}")
print(f"  change, example W, {small_sites} sites: {small_change:.4f}")
print(f"Neighbour-force threshold W/kT, exact: {w_triangular:.3f}")
print(f"Neighbour-force threshold W/kT, strips: {w_strip:.3f}")
print(f"Neighbour-force critical temperature: {W/(k_ev*w_triangular):.0f} K")
print(f"Neighbour-force jump, exact: {jump_triangular:.3f}")
print(f"Neighbour-force jump, strip of width 10: {jump_strip:.3f}")
print(f"Site-energy spread removing jump: {spread_critical:.3f} eV")
print(f"Mean-field jump at spread {spread_example:.2f} eV: {jump_spread:.3f}")
print(f"Bulk fraction at jump (regular): {x_regular*1e6:.1f} ppm")
print(f"Relative shift by bulk interaction: {100*(x_regular/x_jump-1):.2f} %")
print(f"Model solubility limit: {x_solvus*1e6:.1f} ppm")
print(f"Lattice constant {lattice_a:.2f} nm; grain width {grain:.0f} nm")
print(f"Boundary sites per bulk site: {site_ratio:.5f}")
print(f"Total solute, transition starts: {100*total_start:.4f} at.%")
print(f"Total solute, transition ends: {100*total_end:.4f} at.%")
print(f"Split minus uniform free energy: "
      f"{(split_free-uniform_free)*1e6:.2f} micro-eV per bulk site")
print(f"Diffusion inputs: D0 = {D0_cm2_s:.1f} cm2/s, Q = {Q_diff:.1f} eV")
print(f"Half-grain diffusion time at {T:.0f} K: "
      f"{diffusion_time(T)/86400:.1f} days")
print(f"Half-grain diffusion time at {T_use:.0f} K: "
      f"{diffusion_time(T_use)/(365.25*86400):.1e} years")
print("PASS")
```

Printed output:

```
Temperature: 623 K; kT = 0.05369 eV; 4kT = 0.2147 eV
E0 = -0.25 eV; bulk mixing coefficient Omega = 0.40 eV
Neighbours: bulk 12, in layer 6; eps = 0.0667 eV
W = 0.400 eV; W/kT = 7.451
Threshold W/kT, differential energy: 4.0000
Threshold slope/kT, mean energy per solute: 2.0000
Mean-field critical temperature W/4k: 1160 K
Jump potential, formula: -0.45000 eV
Jump potential, minimization: -0.45000 eV
Coverage before and after jump: 0.0291, 0.9709
Jump in coverage m: 0.9419
Bulk fraction at jump (ideal): 228.9 atomic ppm
Stability-limit coverages: 0.1597, 0.8403
Stability-limit potentials: up -0.4030, down -0.4970 eV
Stability-limit x: up 548.9, down 95.4 ppm
Coverage at x = 0.50 x_jump (114.4 ppm): 0.0131
Coverage at x = 0.99 x_jump (226.6 ppm): 0.0287
Coverage at x = 1.01 x_jump (231.2 ppm): 0.9713
Coverage at x = 2.00 x_jump (457.8 ppm): 0.9869
Coverage at x_jump without attraction: 0.0235
Exact sum: potential window +/- 0.02 kT about mean-field midpoint, not finite-size centre
  change, W = 3 kT, 4000 sites: 0.0398
  change, example W, 4000 sites: 0.9432
  change, example W, 20 sites: 0.0227
Neighbour-force threshold W/kT, exact: 6.592
Neighbour-force threshold W/kT, strips: 6.591
Neighbour-force critical temperature: 704 K
Neighbour-force jump, exact: 0.899
Neighbour-force jump, strip of width 10: 0.900
Site-energy spread removing jump: 0.130 eV
Mean-field jump at spread 0.05 eV: 0.905
Bulk fraction at jump (regular): 229.7 ppm
Relative shift by bulk interaction: 0.34 %
Model solubility limit: 585.8 ppm
Lattice constant 0.36 nm; grain width 100 nm
Boundary sites per bulk site: 0.00416
Total solute, transition starts: 0.0348 at.%
Total solute, transition ends: 0.4247 at.%
Split minus uniform free energy: -59.04 micro-eV per bulk site
Diffusion inputs: D0 = 0.6 cm2/s, Q = 2.0 eV
Half-grain diffusion time at 623 K: 7.3 days
Half-grain diffusion time at 378 K: 6.1e+08 years
PASS
```
